**Thin-film ellipsometry: what the first-order signal measures**

To first order in the film thickness, ln(ρ/ρ₀) = iCJ with J = d(ε_f − ε_a)(ε_s − ε_f)/ε_f. Here ρ = r_p/r_s, ρ₀ is its bare-substrate value, d is the film thickness, C depends on angle, wavelength and the outer media, and ε_a, ε_f and ε_s are the permittivities of ambient, film and substrate. The program asserts that the first- and second-order formulas agree with exact layered-medium reflection, including complex permittivities, and that the first-order result holds for a graded and a uniaxial film. It also asserts the thickness–permittivity trade-off, the stationary permittivity, and the scaling of the differences between films of equal J. Further assertions show that multi-angle data separate thickness from permittivity at first order on a strongly absorbing substrate, but not on a transparent one. For 2 nm of HfO₂ on silicon at 632.8 nm and 70°, the output gives a Δ shift of −6.93° at first order and −6.92° exactly. Assuming a permittivity between 3.0 and 5.4 changes the fitted HfO₂ thickness by at most about 0.1 nm, while an unmodelled 0.7 nm SiO₂ interlayer raises it by 0.58 nm.

## Verification by program

```python
"""
Result under test: to first order in the film thickness,
    ln(rho/rho_bare) = i*C*J,   J = d*(ef-ea)*(es-ef)/ef,
so that at this order, for given ea and es, ellipsometry sees thickness d and
permittivity ef only through J.
rho = r_p/r_s = tan(Psi)*exp(-i*Delta); time factor exp(-i*omega*t), so Im(eps)>0
is absorption.  ea, ef, es: relative permittivities of ambient, film, substrate.
phi: angle of incidence (rad); lam: vacuum wavelength (nm); thicknesses in nm.
The reference side is the exact reflection of a layered medium, computed from
interface coefficients and multiple reflections, with no thin-film expansion.
"""
import numpy as np
from scipy.constants import h as planck, c as light, e as charge
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

LAM = 632.8
DEG = np.pi / 180


def amplitudes(layers, es, phi, lam=LAM, ea=1.0):
    """Exact (r_s, r_p); layers = [(thickness, eps_x, eps_z), ...] from the top."""
    k0 = 2 * np.pi / lam
    K2 = ea * np.sin(phi) ** 2
    media = [(0.0, ea, ea)] + list(layers) + [(0.0, es, es)]
    result = []
    for pol in "sp":
        waves = []
        for _, ex, ez in media:
            if pol == "s":
                q = np.sqrt(ex - K2 + 0j)
                waves.append((q, q))
            else:
                q = np.sqrt(ex * (1 - K2 / ez) + 0j)
                waves.append((q, q / ex))
        r = 0j
        for j in range(len(media) - 2, -1, -1):
            upper, lower = waves[j][1], waves[j + 1][1]
            interface = (upper - lower) / (upper + lower)
            echo = r * np.exp(2j * k0 * waves[j + 1][0] * media[j + 1][0])
            r = (interface + echo) / (1 + interface * echo)
        result.append(r)
    return result


def rho(layers, es, phi, lam=LAM, ea=1.0):
    rs, rp = amplitudes(layers, es, phi, lam, ea)
    return rp / rs


def film(d, ef):
    return [(d, ef, ef)]


def prefactor(es, phi, lam=LAM, ea=1.0):
    s2, c2 = np.sin(phi) ** 2, np.cos(phi) ** 2
    return (4 * np.pi / lam * np.sqrt(ea) * np.cos(phi) * s2 * es
            / ((es - ea) * (es * c2 - ea * s2)))


def contrast(ef, es, ea=1.0):
    """J per unit thickness."""
    return (ef - ea) * (es - ef) / ef


def tradeoff(ef, es, ea=1.0):
    """d ln(thickness) / d ln(permittivity) at fixed J."""
    return (ef ** 2 - ea * es) / ((ef - ea) * (es - ef))


def psi_deg(r):
    return np.arctan(abs(r)) / DEG


def delta_shift_deg(r, reference):
    return -np.angle(r / reference) / DEG


def refit(measured, ef, es, phi, guess):
    """Thickness at which the exact one-film model reproduces the measured Delta."""
    return brentq(lambda d: np.angle(rho(film(d, ef), es, phi) / measured),
                  0.2 * guess, 3 * guess)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# ---- first and second order against exact reflection, real and complex media
cases = [(1.0, 4.2, 15.05, 70), (1.0, 2.13, 15.05 + 0.155j, 60),
         (1.77, 4.0 + 0.5j, 12.0 + 3.0j, 50), (1.0, 6.0, 2.25, 40)]
for ea, ef, es, angle in cases:
    phi, k0 = angle * DEG, 2 * np.pi / LAM
    K2 = ea * np.sin(phi) ** 2
    qa, qs = np.sqrt(ea - K2 + 0j), np.sqrt(es - K2 + 0j)
    za, zs, qf2 = qa / ea, qs / es, ef - K2
    step = 1e-3
    plus = amplitudes(film(step, ef), es, phi, ea=ea)
    minus = amplitudes(film(-step, ef), es, phi, ea=ea)
    slope_s, slope_p = [np.log(a / b) / (2 * step) for a, b in zip(plus, minus)]
    assert close(slope_s, 2j * k0 * qa * (es - ef) / (es - ea), 1e-5)
    assert close(slope_p, 2j * k0 * za * (qf2 / ef - ef * zs ** 2)
                 / (za ** 2 - zs ** 2), 1e-5)
    assert close(slope_p - slope_s,
                 1j * prefactor(es, phi, ea=ea) * contrast(ef, es, ea), 1e-5)
    step = 0.05
    bare = rho([], es, phi, ea=ea)
    second = np.log(rho(film(step, ef), es, phi, ea=ea)
                    * rho(film(-step, ef), es, phi, ea=ea) / bare ** 2) / 2 / step ** 2
    formula = 2 * k0 ** 2 * (
        za * zs * (qf2 / ef - ef * zs ** 2) * (qf2 / ef - ef * za ** 2)
        / (za ** 2 - zs ** 2) ** 2
        - qa * qs * (ef - es) * (ef - ea) / (es - ea) ** 2)
    assert close(second, formula, 2e-3)

# ---- uniaxial film and graded film
es_si = (3.88 + 0.02j) ** 2
es_real = es_si.real
phi0 = 70 * DEG
step = 1e-3
ex, ez = 4.4, 3.7
slope = np.log(rho([(step, ex, ez)], es_si, phi0)
               / rho([(-step, ex, ez)], es_si, phi0)) / (2 * step)
assert close(slope, 1j * prefactor(es_si, phi0)
             * (es_si + 1 - ex - es_si / ez), 1e-5)


def profile(u):
    return 4.2 + (2.13 - 4.2) * u ** 2


slices = (np.arange(200) + 0.5) / 200
graded = [[(sign * step / 200, profile(u), profile(u)) for u in slices]
          for sign in (1, -1)]
slope = np.log(rho(graded[0], es_real, phi0) / rho(graded[1], es_real, phi0)) / (2 * step)
mean_contrast = quad(lambda u: contrast(profile(u), es_real), 0, 1)[0]
assert close(slope, 1j * prefactor(es_real, phi0) * mean_contrast, 1e-4)

# ---- transparent media: films of equal J differ only at order d^2 in Psi, d^3 in Delta
differences = []
for d in (0.2, 0.1):
    partner = d * contrast(4.2, es_real) / contrast(2.5, es_real)
    differences.append(np.log(rho(film(d, 4.2), es_real, phi0)
                              / rho(film(partner, 2.5), es_real, phi0)))
psi_ratio = differences[0].real / differences[1].real
delta_ratio = differences[0].imag / differences[1].imag
assert abs(psi_ratio - 4) < 0.1 and abs(delta_ratio - 8) < 0.3
twin = es_real / 4.2
twin_diff = [abs(np.log(rho(film(d, 4.2), es_real, phi0)
                        / rho(film(d, twin), es_real, phi0))) for d in (0.2, 0.1)]
assert twin_diff[0] / twin_diff[1] > 3.5

# ---- trade-off slope and stationary permittivity from exact refits
for ef in (4.2, 2.13):
    target = rho(film(0.05, ef), es_real, phi0)
    hi = refit(target, 1.01 * ef, es_real, phi0, 0.05)
    lo = refit(target, 0.99 * ef, es_real, phi0, 0.05)
    measured_slope = np.log(hi / lo) / np.log(1.01 / 0.99)
    assert abs(measured_slope - tradeoff(ef, es_real)) < 3e-3
bare_real = rho([], es_real, phi0)
best = minimize_scalar(
    lambda ef: delta_shift_deg(rho(film(0.05, ef), es_real, phi0), bare_real),
    bounds=(1.5, 10), method="bounded").x
assert abs(best - np.sqrt(es_real)) < 5e-3


# ---- multi-angle data: weaker singular value with and without absorption
def weak_singular_value(d, ef, es):
    columns, t = [], 1e-3
    for fd, fe in ((t, 0), (0, t)):
        column = []
        for angle in (60, 65, 70):
            up = rho(film(d * np.exp(fd), ef * np.exp(fe)), es, angle * DEG)
            dn = rho(film(d * np.exp(-fd), ef * np.exp(-fe)), es, angle * DEG)
            value = np.log(up / dn) / (2 * t)
            column += [value.real, value.imag]
        columns.append(column)
    return np.linalg.svd(np.array(columns).T, compute_uv=False)[1]


absorber = 35 + 35j
rank_real = (weak_singular_value(0.02, 4.2, es_real)
             / weak_singular_value(0.01, 4.2, es_real))
rank_abs = (weak_singular_value(0.02, 4.2, absorber)
            / weak_singular_value(0.01, 4.2, absorber))
assert abs(rank_real - 4) < 0.2 and abs(rank_abs - 2) < 0.2

# ---- separation of d and ef on a strongly absorbing substrate
d_true = 1e-3
J_abs = (np.log(rho(film(d_true, 4.2), absorber, phi0) / rho([], absorber, phi0))
         / (1j * prefactor(absorber, phi0)))
ef_found = absorber.real - absorber.imag * J_abs.real / J_abs.imag
d_found = J_abs.imag / absorber.imag / (1 - 1 / ef_found)
assert abs(ef_found - 4.2) < 0.05 and close(d_found, d_true, 0.01)

# ---- worked example: 2 nm films on silicon
d0, e_hf, e_ox = 2.0, 4.2, 2.13
bare = rho([], es_si, phi0)
C = prefactor(es_si, phi0)
print(f"wavelength {LAM:.1f} nm, photon energy {planck*light/charge/LAM*1e9:.3f} eV")
print(f"angle {phi0/DEG:.1f} deg, Brewster angle "
      f"{np.arctan(np.sqrt(es_real))/DEG:.2f} deg")
print(f"silicon permittivity {es_si.real:.3f} + {es_si.imag:.3f}i")
print(f"bare silicon: Psi {psi_deg(bare):.3f} deg, "
      f"Delta {(-np.angle(bare)/DEG) % 360:.3f} deg")
print(f"C = {C.real:.6f} + ({C.imag:.6f})i rad/nm")
print(f"stationary film permittivity sqrt(es) = {np.sqrt(es_real):.3f}")
print(f"twin of 4.2 with equal J: {twin:.3f}")
for name, ef, trials in (("HfO2", e_hf, (3.0, 3.6, 4.2, 4.8, 5.4)),
                         ("SiO2", e_ox, (1.9, 2.13, 2.4))):
    r = rho(film(d0, ef), es_si, phi0)
    J = d0 * contrast(ef, es_si)
    first = 1j * C * J
    psi_first = 0.5 * np.sin(2 * np.arctan(abs(bare))) * first.real / DEG
    print(f"{name} film, permittivity {ef}, thickness {d0} nm")
    print(f" J = {J.real:.3f} + {J.imag:.3f}i nm")
    print(f" Delta shift: first order {-first.imag/DEG:.3f}, "
          f"exact {delta_shift_deg(r, bare):.3f} deg")
    print(f" Psi shift: first order {psi_first:.4f}, "
          f"exact {psi_deg(r)-psi_deg(bare):.4f} deg")
    print(f" dln(d)/dln(eps) at fixed J: {tradeoff(ef, es_real):.3f}")
    for trial in trials:
        d_lin = d0 * contrast(ef, es_real) / contrast(trial, es_real)
        d_fit = refit(r, trial, es_si, phi0, d0)
        miss = psi_deg(rho(film(d_fit, trial), es_si, phi0)) - psi_deg(r)
        print(f"  assumed eps {trial:.2f}: d equal-J {d_lin:.3f}, exact refit "
              f"{d_fit:.3f} nm, Psi miss {miss:+.4f} deg")
    psi_side = [psi_deg(rho(film(refit(r, ef + s, es_si, phi0, d0), ef + s),
                            es_si, phi0)) for s in (0.05, -0.05)]
    print(f" Psi change per unit eps at fixed Delta: "
          f"{(psi_side[0]-psi_side[1])/0.1:.4f} deg")

r_hf = rho(film(d0, e_hf), es_si, phi0)
r_twin = rho(film(d0, twin), es_si, phi0)
print(f"twin film, same 2 nm: Delta differs {delta_shift_deg(r_twin, r_hf):+.4f}, "
      f"Psi {psi_deg(r_twin)-psi_deg(r_hf):+.4f} deg")

print("HfO2 Delta shift, first order and exact (deg)")
for d, angle in ((1, 70), (5, 70), (10, 70), (2, 75)):
    phi = angle * DEG
    linear = -(prefactor(es_si, phi) * d * contrast(e_hf, es_si)).real / DEG
    exact = delta_shift_deg(rho(film(d, e_hf), es_si, phi), rho([], es_si, phi))
    print(f"  {d} nm at {angle} deg: {linear:.2f}, {exact:.2f}")

print("Neglected effects: apparent HfO2 thickness (true 2 nm), Psi miss")
effects = [
    ("0.7 nm SiO2 interlayer", film(d0, e_hf) + film(0.7, e_ox), es_si, phi0, es_si),
    ("0.2 nm carbon, eps 2.2", film(0.2, 2.2) + film(d0, e_hf), es_si, phi0, es_si),
    ("eps_z 5 % below eps_x", [(d0, e_hf, 0.95 * e_hf)], es_si, phi0, es_si),
    ("angle off by 0.02 deg", film(d0, e_hf), es_si, phi0 + 0.02 * DEG, es_si),
    ("Si permittivity +0.2 %", film(d0, e_hf), 1.002 * es_si, phi0, es_si),
    ("Si absorption left out", film(d0, e_hf), es_si, phi0, es_real)]
for label, stack, es_true, phi_true, es_model in effects:
    r = rho(stack, es_true, phi_true)
    d_app = refit(r, e_hf, es_model, phi0, d0)
    miss = psi_deg(rho(film(d_app, e_hf), es_model, phi0)) - psi_deg(r)
    print(f"  {label}: {d_app:.3f} nm, {miss:+.4f} deg")

print(f"equal-J pair, d halved: Psi gap / {psi_ratio:.3f}, Delta gap / {delta_ratio:.3f}")
print(f"weak singular value, d halved: / {rank_real:.3f} (real es), "
      f"/ {rank_abs:.3f} (es=35+35i)")
print(f"absorbing substrate, d=0.001 nm: found eps {ef_found:.3f}, d {d_found:.6f} nm")
print("all assertions hold")
```

Running it gives:

```
wavelength 632.8 nm, photon energy 1.959 eV
angle 70.0 deg, Brewster angle 75.55 deg
silicon permittivity 15.054 + 0.155i
bare silicon: Psi 10.558 deg, Delta 179.188 deg
C = 0.007314 + (-0.000157)i rad/nm
stationary film permittivity sqrt(es) = 3.880
twin of 4.2 with equal J: 3.584
HfO2 film, permittivity 4.2, thickness 2.0 nm
 J = 16.539 + 0.236i nm
 Delta shift: first order -6.933, exact -6.915 deg
 Psi shift: first order 0.0089, exact 0.0475 deg
 dln(d)/dln(eps) at fixed J: 0.074
  assumed eps 3.00: d equal-J 2.058, exact refit 2.060 nm, Psi miss +0.0101 deg
  assumed eps 3.60: d equal-J 1.999, exact refit 2.000 nm, Psi miss +0.0052 deg
  assumed eps 4.20: d equal-J 2.000, exact refit 2.000 nm, Psi miss +0.0000 deg
  assumed eps 4.80: d equal-J 2.037, exact refit 2.037 nm, Psi miss -0.0057 deg
  assumed eps 5.40: d equal-J 2.103, exact refit 2.101 nm, Psi miss -0.0120 deg
 Psi change per unit eps at fixed Delta: -0.0090 deg
SiO2 film, permittivity 2.13, thickness 2.0 nm
 J = 13.713 + 0.165i nm
 Delta shift: first order -5.748, exact -5.731 deg
 Psi shift: first order 0.0097, exact 0.0461 deg
 dln(d)/dln(eps) at fixed J: -0.720
  assumed eps 1.90: d equal-J 2.201, exact refit 2.201 nm, Psi miss +0.0016 deg
  assumed eps 2.13: d equal-J 2.000, exact refit 2.000 nm, Psi miss +0.0000 deg
  assumed eps 2.40: d equal-J 1.858, exact refit 1.857 nm, Psi miss -0.0016 deg
 Psi change per unit eps at fixed Delta: -0.0064 deg
twin film, same 2 nm: Delta differs +0.0030, Psi +0.0053 deg
HfO2 Delta shift, first order and exact (deg)
  1 nm at 70 deg: -3.47, -3.46
  5 nm at 70 deg: -17.33, -17.10
  10 nm at 70 deg: -34.67, -33.08
  2 nm at 75 deg: -63.46, -45.28
Neglected effects: apparent HfO2 thickness (true 2 nm), Psi miss
  0.7 nm SiO2 interlayer: 2.580 nm, -0.0033 deg
  0.2 nm carbon, eps 2.2: 2.169 nm, -0.0023 deg
  eps_z 5 % below eps_x: 1.954 nm, +0.0005 deg
  angle off by 0.02 deg: 2.008 nm, +0.0327 deg
  Si permittivity +0.2 %: 1.997 nm, -0.0284 deg
  Si absorption left out: 2.234 nm, -0.0012 deg
equal-J pair, d halved: Psi gap / 4.000, Delta gap / 7.999
weak singular value, d halved: / 4.000 (real es), / 2.001 (es=35+35i)
absorbing substrate, d=0.001 nm: found eps 4.200, d 0.001000 nm
all assertions hold
```
